# Why nonadditive exchange-correlation can dominate interaction errors in wavefunction-in-DFT embedding: a program that tests the result

```python
"""Error decomposition of wavefunction-in-DFT embedding for two H2 molecules.

Result under test: with Kohn-Sham orbitals split into A (wavefunction) and
B (environment), the embedding error is the exact sum
    potential   = gain of A in the DFT potential - e_A
    environment = Exc[B] - Ex[B] - e_B
    nonadditive = Exc_nad - Ex_nad - e_AB
e_A, e_B: correlation plus relaxation energy of one molecule, other frozen.
e_AB: rest of the reference energy (correlation between the molecules
and the coupling of their relaxations).
Ex is exact exchange, Exc the density functional; nad = (A+B) - A - B.
The potential part has variational bounds, and MP2 can replace Exc_nad.
Atomic units inside; errors are printed in microhartree (uHa).
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, dft, cc, fci, mp

BOND = 1.4
BASIS = "aug-cc-pvdz"
P_EXPONENT = 0.7
MICRO = 1e6
HARTREE_J = physical_constants["Hartree energy"][0]


def make_pair(distance, basis, charge=0):
    atoms = [("H", (x, 0.0, z)) for x in (0.0, distance)
             for z in (-BOND / 2, BOND / 2)]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, charge=charge,
                 verbose=0)


def transform(eri, c):
    return np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, c, c, c, c,
                     optimize=True)


def two_electron_ground(h, g):
    """Full CI singlet of two electrons: energy and density matrix."""
    n = len(h)
    one = np.eye(n)
    p, q = np.triu_indices(n)
    norm = np.where(p == q, np.sqrt(0.5), 1.0)
    row_p, row_q, col_p, col_q = p[:, None], q[:, None], p[None], q[None]

    def block(r, s):
        return (h[row_p, r] * one[row_q, s] + one[row_p, r] * h[row_q, s]
                + g[row_p, r, row_q, s])

    ham = (block(col_p, col_q) + block(col_q, col_p))
    ham = ham * norm[:, None] * norm[None]
    energy, vec = eigh(ham, subset_by_index=[0, 0])
    coef = np.zeros((n, n))
    value = vec[:, 0] * np.where(p == q, 1.0, np.sqrt(0.5))
    coef[p, q] = value
    coef[q, p] = value
    return energy[0], 2 * coef @ coef.T


def mp2_pairs(fock, g):
    """MP2 pair energies of two localized occupied orbitals (listed first)."""
    eo, u = eigh(fock[:2, :2])
    ev, v = eigh(fock[2:, 2:])
    local = np.einsum("iajb,ac,bd->icjd", g[:2, 2:, :2, 2:], v, v,
                      optimize=True)
    canon = np.einsum("iajb,ik,jl->kalb", local, u, u, optimize=True)
    gap = (eo[:, None, None, None] + eo[None, None, :, None]
           - ev[None, :, None, None] - ev[None, None, None, :])
    amp = np.einsum("kalb,ik,jl->iajb", canon / gap, u, u, optimize=True)
    return np.einsum("iajb,iajb->ij", 2 * amp - amp.transpose(0, 3, 2, 1),
                     local)


def localize(mol, mo):
    """Orbital of molecule A, orbital of molecule B, then the virtuals."""
    x = mol.intor("int1e_r")[0]
    occ = mo[:, :2]
    _, rot = eigh(occ.T @ x @ occ)
    return np.hstack([occ @ rot, mo[:, 2:]])


def coulomb_exchange(eri, dm):
    return (np.einsum("pqrs,rs->pq", eri, dm),
            np.einsum("prqs,rs->pq", eri, dm))


def reference_data(distance):
    mol = make_pair(distance, BASIS)
    hf = scf.RHF(mol)
    hf.conv_tol = 1e-11
    hf.kernel()
    ccsd = cc.CCSD(hf)
    ccsd.conv_tol = 1e-9
    ccsd.conv_tol_normt = 1e-6
    ccsd.kernel()
    assert hf.converged and ccsd.converged
    eri = mol.intor("int2e")
    h_b = mol.intor("int1e_kin")
    for nucleus in (2, 3):
        with mol.with_rinv_at_nucleus(nucleus):
            h_b = h_b - mol.intor("int1e_rinv")
    c = hf.mo_coeff
    e_single = two_electron_ground(c.T @ h_b @ c, transform(eri, c))[0]
    return dict(mol=mol, hf=hf, eri=eri, h=hf.get_hcore(), h_b=h_b,
                e_ref=ccsd.e_tot + ccsd.ccsd_t(),
                e_single=e_single + 1 / BOND, distance=distance)


def analyse(data, xc, check_projector=False, check_grid=False):
    mol, eri, h = data["mol"], data["eri"], data["h"]
    ks = dft.RKS(mol)
    ks.xc = xc
    ks.grids.level = 2
    ks.conv_tol = 1e-9
    ks._eri = data["hf"]._eri
    ks.kernel(data["hf"].make_rdm1())
    assert ks.converged
    c = localize(mol, ks.mo_coeff)
    dm_a = 2 * np.outer(c[:, 0], c[:, 0])
    dm_b = 2 * np.outer(c[:, 1], c[:, 1])
    dm = dm_a + dm_b
    numint = dft.numint.NumInt()

    def xc_parts(functional, grids):
        """Energy and potential of A+B, A and B in one pass over the grid."""
        _, energies, potentials = numint.nr_rks(
            mol, grids, functional, np.array([dm, dm_a, dm_b]))
        return list(zip(energies, potentials))

    full, part_a, part_b = xc_parts(xc, ks.grids)
    exc_nad = full[0] - part_a[0] - part_b[0]
    x_full, x_a, x_b = xc_parts(xc.split(",")[0] + ",", ks.grids)
    dft_x_nad = x_full[0] - x_a[0] - x_b[0]

    # Isolated environment molecule in the basis and grid of the pair.
    single = dft.RKS(make_pair(data["distance"], BASIS, charge=2))
    single.xc = xc
    single.grids = ks.grids
    single.conv_tol = 1e-9
    single._eri = data["hf"]._eri
    single.get_hcore = lambda *args: data["h_b"]
    single.energy_nuc = lambda *args: 1 / BOND
    single.kernel(dm_b)
    assert single.converged

    # Embedded two-electron problems in the space orthogonal to the partner.
    g = transform(eri, c)
    h_mo = c.T @ h @ c
    j_a, k_a = coulomb_exchange(eri, dm_a)
    j_b, k_b = coulomb_exchange(eri, dm_b)
    v_exact_a = c.T @ (j_b - k_b / 2) @ c
    v_exact_b = c.T @ (j_a - k_a / 2) @ c
    v_dft = c.T @ (j_b + full[1] - part_a[1]) @ c
    virtual = list(range(2, c.shape[1]))

    def embedded(site, potential):
        keep = [site] + virtual
        one_body = (h_mo + potential)[np.ix_(keep, keep)]
        two_body = g[np.ix_(keep, keep, keep, keep)]
        energy, density = two_electron_ground(one_body, two_body)
        determinant = 2 * one_body[0, 0] + two_body[0, 0, 0, 0]
        return energy, energy - determinant, density

    _, e_a, d_exact = embedded(0, v_exact_a)
    e_b = e_a  # the two molecules are mirror images
    w_dft, gain_dft, d_dft = embedded(0, v_dft)

    # Reference energy relative to the Kohn-Sham determinant.
    j, k = j_a + j_b, k_a + k_b
    e_det = np.sum(dm * (h + j / 2 - k / 4)) + mol.energy_nuc()
    e_ab = data["e_ref"] - e_det - e_a - e_b
    x_nad = -2 * g[0, 1, 0, 1]
    pot = gain_dft - e_a
    env = part_b[0] + g[1, 1, 1, 1] - e_b
    nad = exc_nad - x_nad - e_ab

    # Direct embedding energy from the total Kohn-Sham energy.
    e_ks_a = 2 * h_mo[0, 0] + 2 * g[0, 0, 0, 0] + part_a[0]
    e_emb = ks.e_tot - e_ks_a + w_dft - 2 * v_dft[0, 0]
    assert abs(e_emb - data["e_ref"] - (pot + env + nad)) < 1e-7

    keep = [0] + virtual
    dv = (v_dft - v_exact_a)[np.ix_(keep, keep)]
    lower = np.sum(d_dft * dv) - 2 * dv[0, 0]
    upper = np.sum(d_exact * dv) - 2 * dv[0, 0]
    assert lower - 1e-9 <= pot <= upper + 1e-9

    if check_projector:
        assert abs(embedded(1, v_exact_b)[1] - e_a) < 1e-6
        shifted = h_mo + v_dft
        shifted[1, 1] += 1e6
        w_shift = two_electron_ground(shifted, g)[0]
        print(f"finite projector shift, energy change: "
              f"{(w_shift - w_dft) * MICRO:.3f} uHa")
        assert abs(w_shift - w_dft) < 1e-5
    if check_grid:
        fine = dft.gen_grid.Grids(mol)
        fine.level = 4
        fine.build()
        f_full, f_a, f_b = xc_parts(xc, fine)
        change = f_full[0] - f_a[0] - f_b[0] - exc_nad
        print(f"finer grid, change of Exc_nad: {change * MICRO:.3f} uHa")
        assert abs(change) < 5e-6

    pairs = mp2_pairs(c.T @ (h + j - k / 2) @ c, g)
    env_single = single.e_tot - data["e_single"]
    total = e_emb - data["e_ref"] - env_single
    e_int = data["e_ref"] - 2 * data["e_single"]
    return dict(pot=pot, lower=lower, upper=upper, env=env,
                env_single=env_single, d_env=env - env_single, nad=nad,
                nad_x=dft_x_nad - x_nad,
                nad_c=exc_nad - dft_x_nad - e_ab, e_ab=e_ab,
                mp2=pairs[0, 1] + pairs[1, 0], total=total,
                dft_error=ks.e_tot - 2 * single.e_tot - e_int)


def report(name, distance, r):
    u = {key: value * MICRO for key, value in r.items()}
    rest = u["mp2"] - u["e_ab"]
    print(f"[{name}, R = {distance} bohr] all in uHa")
    print(f" interaction error: embedding {u['total']:.1f}, "
          f"plain DFT {u['dft_error']:.1f}")
    print(f" potential {u['pot']:.2f}, bounds {u['lower']:.2f} "
          f"to {u['upper']:.2f}")
    print(f" environment: pair {u['env']:.1f}, isolated "
          f"{u['env_single']:.1f}, change {u['d_env']:.1f}")
    print(f" nonadditive {u['nad']:.1f} = exchange {u['nad_x']:.1f} "
          f"+ correlation {u['nad_c']:.1f}")
    print(f" e_AB {u['e_ab']:.1f}, MP2 pair {u['mp2']:.1f}, "
          f"MP2 - e_AB {rest:.1f}")
    print(f" total error: MP2 + exact exchange "
          f"{u['total'] - u['nad'] + rest:.1f}, "
          f"MP2 + DFT exchange {u['total'] - u['nad_c'] + rest:.1f}")


# Quality of the four-electron reference, in a basis small enough for full CI.
small_basis = {"H": list(gto.basis.load("sto-3g", "H"))
               + [[1, [P_EXPONENT, 1.0]]]}
small = scf.RHF(make_pair(5.0, small_basis))
small.conv_tol = 1e-11
small.kernel()
small_cc = cc.CCSD(small)
small_cc.conv_tol = 1e-9
small_cc.kernel()
e_small = small_cc.e_tot + small_cc.ccsd_t()
e_fci = fci.FCI(small).kernel()[0]
print(f"H2 bond {BOND} bohr, basis {BASIS}")
print(f"check basis: STO-3G + p shell, exponent {P_EXPONENT} bohr^-2")
print(f"CCSD(T) - full CI, check basis, R = 5.0 bohr: "
      f"{(e_small - e_fci) * MICRO:.2f} uHa")
assert abs(e_small - e_fci) < 2e-5

results = {}
for distance in (5.0, 6.5, 8.0):
    data = reference_data(distance)
    e_int = data["e_ref"] - 2 * data["e_single"]
    print(f"R = {distance} bohr: reference energy {data['e_ref']:.6f} Ha, "
          f"interaction {e_int * MICRO:.1f} uHa")
    if distance == 5.0:
        # Localized pair energies must add up to the standard MP2 energy.
        hf = data["hf"]
        c_hf = localize(data["mol"], hf.mo_coeff)
        pair_sum = mp2_pairs(c_hf.T @ hf.get_fock() @ c_hf,
                             transform(data["eri"], c_hf)).sum()
        assert abs(pair_sum - mp.MP2(hf).kernel()[0]) < 1e-7
    functionals = [("BLYP", "b88,lyp")]
    if distance == 6.5:
        functionals.append(("PBE", "pbe,pbe"))
    for name, xc in functionals:
        r = analyse(data, xc,
                    check_projector=(name == "BLYP" and distance == 5.0),
                    check_grid=(name == "BLYP" and distance == 6.5))
        results[name, distance] = r
        report(name, distance, r)

for r in results.values():
    # Absolute energies: the environment part is the largest.
    assert abs(r["env"]) > max(abs(r["nad"]), abs(r["pot"]))
    # Interaction energies: the nonadditive part is the largest.
    assert abs(r["nad"]) > max(abs(r["d_env"]), abs(r["pot"]))
    # MP2 with exact exchange improves the nonadditive part and the total.
    rest = r["mp2"] - r["e_ab"]
    assert abs(rest) < 0.5 * abs(r["nad"])
    assert abs(r["total"] - r["nad"] + rest) < abs(r["total"])

near, far = results["BLYP", 6.5], results["BLYP", 8.0]
slope = np.log(far["e_ab"] / near["e_ab"]) / np.log(8.0 / 6.5)
print(f"power of R in e_AB between 6.5 and 8.0 bohr: {slope:.2f}")
assert -9 < slope < -5
to_joule = HARTREE_J * N_A
print(f"BLYP, 6.5 bohr: embedding error {near['total'] * to_joule:.0f} J/mol, "
      f"nonadditive part {near['nad'] * to_joule:.0f} J/mol")
print("tests ok")
```

Printed output:

```
H2 bond 1.4 bohr, basis aug-cc-pvdz
check basis: STO-3G + p shell, exponent 0.7 bohr^-2
CCSD(T) - full CI, check basis, R = 5.0 bohr: 1.50 uHa
R = 5.0 bohr: reference energy -2.328371 Ha, interaction 1068.4 uHa
finite projector shift, energy change: -0.000 uHa
[BLYP, R = 5.0 bohr] all in uHa
 interaction error: embedding 459.4, plain DFT 398.0
 potential 90.95, bounds 75.25 to 105.00
 environment: pair 2157.5, isolated 2127.9, change 29.6
 nonadditive 338.8 = exchange 910.9 + correlation -572.1
 e_AB -611.8, MP2 pair -564.1, MP2 - e_AB 47.7
 total error: MP2 + exact exchange 168.2, MP2 + DFT exchange 1079.1
R = 6.5 bohr: reference energy -2.329273 Ha, interaction -13.5 uHa
finer grid, change of Exc_nad: 1.174 uHa
[BLYP, R = 6.5 bohr] all in uHa
 interaction error: embedding 281.4, plain DFT 271.2
 potential 18.33, bounds 15.36 to 20.96
 environment: pair 2172.9, isolated 2164.8, change 8.2
 nonadditive 254.9 = exchange 312.1 + correlation -57.2
 e_AB -146.5, MP2 pair -135.0, MP2 - e_AB 11.5
 total error: MP2 + exact exchange 38.0, MP2 + DFT exchange 350.1
[PBE, R = 6.5 bohr] all in uHa
 interaction error: embedding -97.2, plain DFT -115.6
 potential 35.42, bounds 29.36 to 40.66
 environment: pair 4210.2, isolated 4193.2, change 17.0
 nonadditive -149.6 = exchange -235.8 + correlation 86.1
 e_AB -147.1, MP2 pair -134.9, MP2 - e_AB 12.2
 total error: MP2 + exact exchange 64.6, MP2 + DFT exchange -171.1
R = 8.0 bohr: reference energy -2.329251 Ha, interaction -23.9 uHa
[BLYP, R = 8.0 bohr] all in uHa
 interaction error: embedding 122.1, plain DFT 125.5
 potential -3.22, bounds -3.61 to -2.86
 environment: pair 2153.4, isolated 2153.3, change 0.2
 nonadditive 125.1 = exchange 109.8 + correlation 15.3
 e_AB -40.5, MP2 pair -36.8, MP2 - e_AB 3.7
 total error: MP2 + exact exchange 0.7, MP2 + DFT exchange 110.5
power of R in e_AB between 6.5 and 8.0 bohr: -6.19
BLYP, 6.5 bohr: embedding error 739 J/mol, nonadditive part 669 J/mol
tests ok
```
